# Exchange bias from a partial planar wall in a thick antiferromagnet: test program

```python
"""
Result under test: a ferromagnetic film strongly coupled to a thick
antiferromagnet has its loop shifted by H_eb = 2 sqrt(A K) / (mu0 M t).

A, K   exchange stiffness and uniaxial anisotropy of the antiferromagnet
M, t   magnetization and thickness of the ferromagnet
J      interface coupling energy per area
w      2 sqrt(A K), energy per area of a 90 degree partial wall
Delta  sqrt(A / K), wall length parameter
alpha  antiferromagnet angle at the interface; beta: ferromagnet angle
Reduced units in the tests: lengths in Delta, energies per area in w,
reverse field g = mu0 M t |H| / w, j = J / w, kappa = K_F t / w.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize, minimize_scalar


def wall_energy(alpha, length=12.0, spacing=0.05):
    """Minimum energy of a discretized wall, started from a linear ramp."""
    count = int(round(length / spacing))
    ramp = np.linspace(alpha, 0.0, count + 1)

    def energy_and_gradient(inner):
        phi = np.concatenate(([alpha], inner, [0.0]))
        diff = np.diff(phi)
        energy = 0.5 * np.sum(diff**2) / spacing
        energy += 0.5 * spacing * np.sum(np.sin(inner)**2)
        energy += 0.25 * spacing * np.sin(alpha)**2
        gradient = (diff[:-1] - diff[1:]) / spacing
        gradient += 0.5 * spacing * np.sin(2 * inner)
        return energy, gradient

    result = minimize(energy_and_gradient, ramp[1:-1], jac=True,
                      method="L-BFGS-B",
                      options=dict(ftol=1e-15, gtol=1e-8,
                                   maxiter=20000, maxfun=40000))
    return result.fun


def zero_moment_field(j, stiffness_ratio=1.0, fm_thickness=1.0, fm_cells=0):
    """Reverse field g at which the film moment along the axis is zero.

    Both layers are discretized; fm_cells = 0 means a rigid ferromagnet.
    """
    spacing, count = 0.025, 400
    position = spacing * np.arange(count)
    cell = np.ones(count)
    cell[0] = 0.5
    if fm_cells:
        weight = np.ones(fm_cells + 1)
        weight[[0, -1]] = 0.5
        weight /= fm_cells
        fm_spacing = fm_thickness / fm_cells
    else:
        weight = np.ones(1)
        fm_spacing = 1.0

    def residual(u):
        phi, theta, g = u[:count], u[count:-1], u[-1]
        slope = np.diff(np.append(phi, 0.0)) / spacing
        grad_af = -slope
        grad_af[1:] += slope[:-1]
        grad_af += 0.5 * spacing * cell * np.sin(2 * phi)
        coupling = j * np.sin(phi[0] - theta[0])
        grad_af[0] += coupling
        grad_fm = -g * weight * np.sin(theta)
        if fm_cells:
            bend = stiffness_ratio * np.diff(theta) / fm_spacing
            grad_fm[:-1] -= bend
            grad_fm[1:] += bend
        grad_fm[0] -= coupling
        moment = np.sum(weight * np.cos(theta))
        return np.concatenate((grad_af, grad_fm, [moment]))

    u = np.concatenate((2 * np.arctan(np.exp(-position)),
                        np.full(len(weight), np.pi / 2), [1.0]))
    for _ in range(30):
        jacobian = np.empty((len(u), len(u)))
        for k in range(len(u)):
            shifted = u.astype(complex)
            shifted[k] += 1e-20j
            jacobian[:, k] = residual(shifted).imag / 1e-20
        change = np.linalg.solve(jacobian, -residual(u))
        u = u + change
        if np.max(np.abs(change)) < 1e-10:
            break
    assert np.max(np.abs(residual(u))) < 1e-8
    return u[-1]


def follow_loop(j, kappa):
    """Follow the local energy minimum as the reverse field goes 0 -> 2 -> 0.

    Returns reverse fields: moment crosses zero going out, crosses zero
    coming back, rotation starts, rotation is complete.
    """
    beta = np.linspace(0.0, np.pi, 1201)
    alpha = beta.copy()
    for _ in range(50):
        torque = np.sin(alpha) - j * np.sin(beta - alpha)
        alpha -= torque / (np.cos(alpha) + j * np.cos(beta - alpha))
    base = (1 - np.cos(alpha) + j * (1 - np.cos(beta - alpha))
            + kappa * np.sin(beta)**2)
    last, middle = len(beta) - 1, len(beta) // 2
    fields = np.arange(0.0, 2.0001, 0.002)
    place = 0
    out = back = start = complete = None

    def descend(k, g):
        e = base + g * np.cos(beta)
        while True:
            if k < last and e[k + 1] < e[k]:
                k += 1
            elif k > 0 and e[k - 1] < e[k]:
                k -= 1
            else:
                return k

    for g in fields:
        place = descend(place, g)
        if start is None and place > 0:
            start = g
        if out is None and place > middle:
            out = g
        if complete is None and place == last:
            complete = g
    for g in fields[::-1]:
        place = descend(place, g)
        if back is None and place < middle:
            back = g
    return out, back, start, complete


def largest_held_angle(depth):
    """Largest interface angle with a static wall in a free-ended film."""
    def interface_angle(log_end):
        sol = solve_ivp(lambda x, y: [y[1], 0.5 * np.sin(2 * y[0])],
                        (0.0, depth), [np.exp(log_end), 0.0],
                        rtol=1e-9, atol=1e-12)
        return sol.y[0, -1]
    best = minimize_scalar(lambda q: -interface_angle(q), method="bounded",
                           bounds=(-depth / 2 - 1, -depth / 2 + 2),
                           options=dict(xatol=1e-7))
    return -best.fun


def relaxed_end_angle(alpha, depth, spacing=0.05):
    """Far-end angle after damped relaxation of a free-ended film."""
    count = int(round(depth / spacing))
    x = spacing * np.arange(1, count + 1)
    phi = 2 * np.arctan(np.tan(alpha / 2) * np.exp(-x))
    lap = (np.diag(-2 * np.ones(count)) + np.diag(np.ones(count - 1), 1)
           + np.diag(np.ones(count - 1), -1)) / spacing**2
    lap[-1, -2] = 2 / spacing**2
    source = np.zeros(count)
    source[0] = alpha / spacing**2
    dt = 0.2
    inverse = np.linalg.inv(np.eye(count) - dt * lap)
    for _ in range(6000):
        phi = inverse @ (phi + dt * (source - 0.5 * np.sin(2 * phi)))
    return phi[-1]


def mean_field_order(tau):
    """Classical mean-field order parameter at tau = T / T_N."""
    def gap(m):
        x = 3 * m / tau
        return 1 / np.tanh(x) - 1 / x - m
    return brentq(gap, 1e-2, 1.0)


# Partial-wall energy from direct minimization
wall_angles = np.array([30.0, 90.0, 150.0, 170.0])
wall_numeric = np.array([wall_energy(np.radians(a)) for a in wall_angles])
wall_formula = 1 - np.cos(np.radians(wall_angles))
assert np.max(np.abs(wall_numeric - wall_formula)) < 1e-3

# Bias of the discretized bilayer at strong and moderate coupling
for j_test in (3.0, 10.0, 100.0):
    g_test = zero_moment_field(j_test)
    assert abs(g_test - j_test / np.hypot(1, j_test)) < 3e-4
g_strong = g_test
assert abs(g_strong - 1) < 5e-4

# Loop centre and width; tolerance is two field steps
out, back, _, _ = follow_loop(1000.0, 0.3)
strong_centre, strong_half_width = (out + back) / 2, (out - back) / 2
assert abs(strong_centre - 1) < 0.004
assert abs(strong_half_width - 0.6) < 0.004
out, back, _, _ = follow_loop(20.0, 0.3)
assert abs(out - (20 / 21 + 0.6)) < 0.004
assert abs(back - (20 / 19 - 0.6)) < 0.004
out, back, _, _ = follow_loop(10.0, 0.04)
assert abs(out - back) < 0.005
out, back, _, _ = follow_loop(10.0, 0.06)
assert out - back > 0.03

# A free-ended film keeps its wall below the largest angle, loses it above
edge = largest_held_angle(4.0)
assert relaxed_end_angle(edge - 0.05, 4.0) < np.pi / 2
assert relaxed_end_angle(edge + 0.05, 4.0) > np.pi / 2
# Below a thickness of pi/2 the film turns as a whole at 90 degrees
assert abs(relaxed_end_angle(np.pi / 2, 1.4) - np.pi / 2) < 0.01
assert relaxed_end_angle(np.pi / 2, 1.75) < np.pi / 2 - 0.2

# Worked example: round model parameters, SI inside the program
A, K = 1e-12, 1e4
M, t = 8e5, 10e-9
J, A_F, K_F = 2e-3, 1e-11, 500.0
af_thickness, grain_diameter = 100e-9, 20e-9
T_use, T_hot, T_neel, chi = 300.0, 400.0, 500.0, 1e-3
w, Delta = 2 * np.sqrt(A * K), np.sqrt(A / K)
H_eb = w / (const.mu_0 * M * t)
B_eb = const.mu_0 * H_eb
j, kappa = J / w, K_F * t / w

# The same bias field worked out wholly in Hartree atomic units
pc = const.physical_constants
hartree = pc["Hartree energy"][0]
bohr = pc["Bohr radius"][0]
current = pc["atomic unit of current"][0]
mu0_au = 4 * np.pi * const.alpha**2
A_au, K_au = A * bohr / hartree, K * bohr**3 / hartree
M_au, t_au = M * bohr / current, t / bohr
H_au = 2 * np.sqrt(A_au * K_au) / (mu0_au * M_au * t_au)
assert abs(H_au * current / bohr / H_eb - 1) < 1e-6

# Finite coupling and twist inside the ferromagnet
g_rigid = zero_moment_field(j)
g_twist = zero_moment_field(j, A_F / A, t / Delta, 20)
lag_interface, lag_twist = w / J, w * t / (6 * A_F)
assert abs(g_twist - np.cos(lag_interface + lag_twist)) < 1e-3
assert g_twist < g_rigid - 2e-3
ex_out, ex_back, ex_start, ex_complete = follow_loop(j, kappa)
assert abs(ex_out - ex_back) < 0.005
assert abs(ex_start - (j / (j + 1) + 2 * kappa)) < 0.004
assert abs(ex_complete - (j / (j - 1) - 2 * kappa)) < 0.004

# Temperature: stiffness as m^2, anisotropy as the mean of P2(cos)
scale = []
for temperature in (T_use, T_hot):
    tau = temperature / T_neel
    m = mean_field_order(tau)
    x = 3 * m / tau
    norm = quad(lambda u: np.exp(x * u), -1, 1)[0]
    p2 = quad(lambda u: (1.5 * u * u - 0.5) * np.exp(x * u), -1, 1)[0] / norm
    assert abs(p2 - (1 - tau)) < 1e-7
    scale.append(m * np.sqrt(p2))
hot_ratio = scale[1] / scale[0]

held = np.degrees(largest_held_angle(af_thickness / Delta))
barrier = 2 * w * np.pi * grain_diameter**2 / 4
field_ratio = chi * B_eb**2 / (2 * const.mu_0 * K)

print("TESTS IN REDUCED UNITS")
for a, n, f in zip(wall_angles, wall_numeric, wall_formula):
    print(f"wall energy/w at {a:.0f} deg: minimized {n:.4f}, formula {f:.4f}")
print(f"bias/(w/(mu0 M t)) of layers at J/w = 100: {g_strong:.4f}")
print(f"loop centre at J/w = 1000, K_F t/w = 0.3: {strong_centre:.3f}")
print(f"loop half width, same case: {strong_half_width:.3f}")
print("EXAMPLE INPUTS")
print(f"antiferromagnet stiffness A: {A*1e12:.1f} pJ/m")
print(f"antiferromagnet anisotropy K: {K/1e3:.1f} kJ/m^3")
print(f"antiferromagnet thickness: {af_thickness*1e9:.0f} nm")
print(f"ferromagnet magnetization M: {M/1e3:.0f} kA/m")
print(f"ferromagnet thickness t: {t*1e9:.0f} nm")
print(f"ferromagnet stiffness A_F: {A_F*1e12:.0f} pJ/m")
print(f"ferromagnet anisotropy K_F: {K_F/1e3:.2f} kJ/m^3")
print(f"interface coupling J: {J*1e3:.1f} mJ/m^2")
print("EXAMPLE RESULTS")
print(f"wall length Delta: {Delta*1e9:.1f} nm")
print(f"w = 2 sqrt(AK): {w*1e3:.3f} mJ/m^2")
print(f"w converted: {w/const.e*1e-20:.3e} eV/angstrom^2")
print(f"full wall energy 2w: {2*w*1e3:.3f} mJ/m^2")
print(f"coupling ratio J/w: {j:.1f}")
print(f"bias field mu0 H_eb: {B_eb*1e3:.2f} mT")
print(f"bias field H_eb converted: {H_eb/1e3:.2f} kA/m")
for thickness in (5e-9, 20e-9):
    print(f"mu0 H_eb at t = {thickness*1e9:.0f} nm: "
          f"{w/(M*thickness)*1e3:.2f} mT")
print("NEGLECTED EFFECTS")
print(f"bias with finite J, rigid film: {g_rigid*B_eb*1e3:.2f} mT")
print(f"bias with finite J and film twist: {g_twist*B_eb*1e3:.2f} mT")
print(f"interface lag w/J: {np.degrees(lag_interface):.2f} deg")
print(f"film twist lag w t/(6 A_F): {np.degrees(lag_twist):.2f} deg")
print(f"K_F t: {K_F*t*1e6:.1f} uJ/m^2")
print(f"w^2/(2J): {w**2/(2*J)*1e6:.1f} uJ/m^2")
print(f"rotation starts, rigid film on half-space, at reverse field: "
      f"{(j/(j+1)+2*kappa)*B_eb*1e3:.2f} mT")
print(f"rotation complete, rigid film on half-space, at reverse field: "
      f"{(j/(j-1)-2*kappa)*B_eb*1e3:.2f} mT")
print(f"largest angle held with free far side: {held:.2f} deg")
print(f"no-bias thickness pi Delta/2 (infinite J): {np.pi*Delta/2*1e9:.1f} nm")
print(f"grain diameter: {grain_diameter*1e9:.0f} nm")
print(f"full-wall barrier of isolated grain: {barrier/const.e:.3f} eV")
print(f"thermal energy at {T_use:.0f} K: {const.k*T_use/const.e:.4f} eV")
print(f"barrier / thermal energy: {barrier/(const.k*T_use):.1f}")
print(f"assumed Neel temperature: {T_neel:.0f} K")
print(f"w({T_hot:.0f} K)/w({T_use:.0f} K), mean field: {hot_ratio:.3f}")
print(f"assumed antiferromagnet susceptibility (SI): {chi:.1e}")
print(f"field energy / K in antiferromagnet: {field_ratio:.1e}")
print("PASS")
```

Printed output:

```
TESTS IN REDUCED UNITS
wall energy/w at 30 deg: minimized 0.1340, formula 0.1340
wall energy/w at 90 deg: minimized 1.0000, formula 1.0000
wall energy/w at 150 deg: minimized 1.8659, formula 1.8660
wall energy/w at 170 deg: minimized 1.9847, formula 1.9848
bias/(w/(mu0 M t)) of layers at J/w = 100: 0.9999
loop centre at J/w = 1000, K_F t/w = 0.3: 1.000
loop half width, same case: 0.600
EXAMPLE INPUTS
antiferromagnet stiffness A: 1.0 pJ/m
antiferromagnet anisotropy K: 10.0 kJ/m^3
antiferromagnet thickness: 100 nm
ferromagnet magnetization M: 800 kA/m
ferromagnet thickness t: 10 nm
ferromagnet stiffness A_F: 10 pJ/m
ferromagnet anisotropy K_F: 0.50 kJ/m^3
interface coupling J: 2.0 mJ/m^2
EXAMPLE RESULTS
wall length Delta: 10.0 nm
w = 2 sqrt(AK): 0.200 mJ/m^2
w converted: 1.248e-05 eV/angstrom^2
full wall energy 2w: 0.400 mJ/m^2
coupling ratio J/w: 10.0
bias field mu0 H_eb: 25.00 mT
bias field H_eb converted: 19.89 kA/m
mu0 H_eb at t = 5 nm: 50.00 mT
mu0 H_eb at t = 20 nm: 12.50 mT
NEGLECTED EFFECTS
bias with finite J, rigid film: 24.87 mT
bias with finite J and film twist: 24.78 mT
interface lag w/J: 5.73 deg
film twist lag w t/(6 A_F): 1.91 deg
K_F t: 5.0 uJ/m^2
w^2/(2J): 10.0 uJ/m^2
rotation starts, rigid film on half-space, at reverse field: 23.98 mT
rotation complete, rigid film on half-space, at reverse field: 26.53 mT
largest angle held with free far side: 178.64 deg
no-bias thickness pi Delta/2 (infinite J): 15.7 nm
grain diameter: 20 nm
full-wall barrier of isolated grain: 0.784 eV
thermal energy at 300 K: 0.0259 eV
barrier / thermal energy: 30.3
assumed Neel temperature: 500 K
w(400 K)/w(300 K), mean field: 0.530
assumed antiferromagnet susceptibility (SI): 1.0e-03
field energy / K in antiferromagnet: 2.5e-05
PASS
```
